# Flexural Scattering: Divergent Total Rate, Finite Momentum-Relaxation Rate: a numerical check

```python
"""
Flexural one-phonon scattering in a two-dimensional parabolic valley.
Coupling: Xi*|q|*h_q (Xi an energy); phonon frequency: w = b q^2, b = sqrt(kappa/rho).
Results under test (quasi-elastic, equipartition, scattering angles above theta_c):
  total rate    Gamma   = m Xi^2 kT cot(theta_c/2) / (2 pi hbar^3 kappa k^2)  -> diverges
  momentum rate gamma_m = m Xi^2 kT / (2 hbar^3 kappa k^2)                    -> finite
  non-degenerate mobility mu = 8 e hbar kappa / (m Xi^2)
m: mass, k: electron wavevector, kappa: bending rigidity, rho: areal mass density.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import roots_genlaguerre, gammainc

hbar, e, kB = sc.hbar, sc.e, sc.k

# Rough typical values for a Janus MoSSe-like sheet; Xi is a chosen model value.
T = 300.0
mass_ratio = 0.5
m = mass_ratio * sc.m_e
rho = 3.8e-6              # kg/m^2
kappa = 10.0 * e          # J
Xi = 0.3 * e              # J
tension = 0.01            # N/m
young = 110.0             # N/m
c_long = 130.0            # N/m
D_ac = 3.0 * e            # J
D_op = 4.0e8 * e * 100    # J/m, from eV/cm
E_op = 0.040 * e          # J
r_pol = 4.0e-9            # m, polarizability length of the sheet
kT = kB * T
b = np.sqrt(kappa / rho)
beta = 2 * m * b / hbar
k_th = np.sqrt(2 * m * kT) / hbar


def momentum_rate(k, temp=T):
    return m * Xi**2 * kB * temp / (2 * hbar**3 * kappa * k**2)


def total_rate(k, theta_c):
    return momentum_rate(k) / (np.pi * np.tan(theta_c / 2))


def inelastic_rate(k, q_min, momentum, temp=T):
    """Golden rule with exact phonon energies and Planck occupations."""
    result = 0.0
    for sign in (-1, 1):                       # absorption, emission
        q_max = 2 * k / (1 + sign * beta)

        def integrand(s):
            t = np.exp(s)
            q = q_max * np.sin(t)
            occupation = 1 / np.expm1(hbar * b * q**2 / (kB * temp))
            number = occupation + (1 if sign == 1 else 0)
            weight = q**2 * (1 + sign * beta) / (2 * k**2) if momentum else 1.0
            return number * weight * q_max * t
        low = np.log(np.arcsin(q_min / q_max))
        result += quad(integrand, low, np.log(np.pi / 2), epsrel=1e-8,
                       epsabs=0, limit=200)[0]
    return m * Xi**2 / (2 * np.pi * hbar**2 * k * rho * b) * result


# Test: golden-rule sum over final wavevectors with a narrow Gaussian energy delta.
width = 0.003
E_th = kT
x = np.linspace(1 - 4 * width, 1 + 4 * width, 400)
theta = (np.arange(6000) + 0.5) * 2 * np.pi / 6000
cos_t = np.cos(theta)[None, :]
q_squared = k_th**2 * (1 + x[:, None]**2 - 2 * x[:, None] * cos_t)
angular = np.mean((1 - cos_t) / q_squared, axis=1) * 2 * np.pi
energy_shift = hbar**2 * k_th**2 * x**2 / (2 * m) - E_th
delta = (np.exp(-0.5 * (energy_shift / (width * E_th))**2)
         / (np.sqrt(2 * np.pi) * width * E_th))
radial = np.sum(angular * delta * x) * (x[1] - x[0]) * k_th**2
golden = 2 * np.pi / hbar / (4 * np.pi**2) * Xi**2 * kT / kappa * radial
assert abs(golden / momentum_rate(k_th) - 1) < 0.01   # finite energy broadening

# Test: exact phonon kinematics keep the divergence and the finite momentum rate.
length_rows = []
for length in (1e-7, 1e-6, 1e-5):
    q_min = 2 * np.pi / length
    theta_c = 2 * np.arcsin(q_min / (2 * k_th))
    full_total = inelastic_rate(k_th, q_min, False)
    full_momentum = inelastic_rate(k_th, q_min, True)
    cut_momentum = momentum_rate(k_th) * (1 - theta_c / np.pi)
    assert abs(full_total / total_rate(k_th, theta_c) - 1) < 0.01
    assert abs(full_momentum / cut_momentum - 1) < 0.01
    length_rows.append((length, theta_c, total_rate(k_th, theta_c), cut_momentum,
                        full_total))
assert 9.5 < length_rows[2][4] / length_rows[1][4] < 10.5

# Test: discretized elastic collision operator, in units where gamma_m is pi.
out_rates = []
for n_ang in (200, 800):
    ang = 2 * np.pi * np.arange(n_ang) / n_ang
    diff = ang[:, None] - ang[None, :]
    sin2 = np.sin(diff / 2)**2
    np.fill_diagonal(sin2, 1.0)
    jump = 2 * np.pi / n_ang / (4 * sin2)
    np.fill_diagonal(jump, 0.0)
    out_rate = jump.sum(axis=1)
    collision = np.diag(out_rate) - jump
    out_rates.append(out_rate[0] / np.pi)
    # The rank-one term fixes the conserved particle number to zero.
    response = np.linalg.solve(collision + np.ones((n_ang, n_ang)) / n_ang,
                               np.cos(ang))
    response_rate = 1 / (np.pi * response[0])
    assert abs(response_rate - 1) < 2 / n_ang
assert abs(out_rates[1] / out_rates[0] - 4) < 0.05
eigenvalues, vectors = np.linalg.eigh(collision)
harmonics = eigenvalues[[1, 3, 5]] / np.pi
assert np.allclose(harmonics, [1, 2, 3], rtol=0.01)    # finite angular grid
elapsed = 0.5                                          # gamma_m times time
spread = (vectors * np.exp(-eigenvalues * elapsed / np.pi)) @ vectors[0]
spread *= n_ang / (2 * np.pi)
r = np.exp(-elapsed)
poisson = (1 - r**2) / (2 * np.pi * (1 - 2 * r * np.cos(ang) + r**2))
assert np.max(np.abs(spread - poisson)) < 0.02 * poisson.max()

# Test: regulated rates, with 1/q^2 replaced by 1/(q^2 + q0^2).
q_tension = np.sqrt(tension / kappa)


def regulated(k, q0):
    root = np.sqrt(q0**2 + 4 * k**2)
    total = m * Xi**2 * kT / (hbar**3 * kappa * q0 * root)
    return total, momentum_rate(k) * (1 - q0 / root)


for q0 in (q_tension, q_tension / 10):
    ratio = q0 / k_th
    direct_total = quad(lambda t: 1 / (4 * np.sin(t / 2)**2 + ratio**2), 0, np.pi,
                        points=[ratio, 10 * ratio], limit=300)[0] / np.pi
    direct_mom = quad(lambda t: (1 - np.cos(t)) / (4 * np.sin(t / 2)**2 + ratio**2),
                      0, np.pi, points=[ratio, 10 * ratio], limit=300)[0] / np.pi
    scale = m * Xi**2 * kT / (hbar**3 * kappa * k_th**2)
    assert np.allclose([scale * direct_total, scale * direct_mom],
                       regulated(k_th, q0), rtol=1e-6)

# Test: mobility from exact phonon kinematics, at two temperatures.
mu_flex = 8 * e * hbar * kappa / (m * Xi**2)
nodes, weights = roots_genlaguerre(16, 1)
mu_full = {}
for temp in (150.0, 300.0):
    tau = []
    for energy in nodes * kB * temp:
        k = np.sqrt(2 * m * energy) / hbar
        tau.append(1 / inelastic_rate(k, 1e-6 * k, True, temp))
    mu_full[temp] = e / m * np.dot(weights, tau)
    assert abs(mu_full[temp] / mu_flex - 1) < 0.01

# Sizes of neglected effects: mobility with a modified squared coupling S(q).
energy_x = (np.arange(4000) + 0.5) * 0.01
k_grid = k_th * np.sqrt(energy_x)
half_sine = np.sin((np.arange(400) + 0.5) * np.pi / 800)


def mobility(rate):
    return e / m * np.sum(energy_x * np.exp(-energy_x) / rate) * 0.01


def modified_rate(factor):
    q = 2 * k_grid[:, None] * half_sine[None, :]
    return momentum_rate(k_grid) * np.mean(factor(q), axis=1)


assert abs(mobility(momentum_rate(k_grid)) / mu_flex - 1) < 1e-3
mu_tension = mobility(modified_rate(lambda q: q**2 / (q**2 + q_tension**2)))
assert abs(mu_tension / mobility(regulated(k_grid, q_tension)[1]) - 1) < 0.01

# One-loop stiffening: delta_kappa = (Y kT/kappa) * loop / q^2.
u = ((np.arange(500) + 0.5) / 500)[:, None]
phi = ((np.arange(3000) + 0.5) * 2 * np.pi / 3000)[None, :]
inner = u * np.sin(phi)**4 / (1 + u**2 + 2 * u * np.cos(phi))**2
p = 1 / u
outer = p * np.sin(phi)**4 / (1 + p**2 + 2 * p * np.cos(phi))**2 / u**2
loop = (inner + outer).mean() * 2 * np.pi / (4 * np.pi**2)
assert abs(loop / (3 / (16 * np.pi)) - 1) < 0.005
q_anh = np.sqrt(3 * young * kT / (16 * np.pi * kappa**2))
mu_anh = mobility(modified_rate(lambda q: q**2 / (q**2 + q_anh**2)))

# Degeneracy and static long-wave screening; two spins and two valleys.
states = 4 * m / (2 * np.pi * hbar**2)
density_rows = []
for density in (1e15, 1e16):
    filling = density / (states * kT)
    eta = np.log(np.expm1(filling))
    first = quad(lambda y: y / (np.exp(y - eta) + 1), 0, 60)[0]
    q_scr = e**2 / (2 * sc.epsilon_0) * states * (1 - np.exp(-filling))

    def screen(q):
        bare = q * (1 + r_pol * q)
        return (bare / (bare + q_scr))**2
    mu_scr = mobility(modified_rate(screen))
    density_rows.append((density, first / filling, q_scr, mu_scr / mu_flex))

# In-plane acoustic and nonpolar optical phonons.
rate_ac = m * D_ac**2 * kT / (hbar**3 * c_long) * np.ones_like(energy_x)
n_op = 1 / np.expm1(E_op / kT)
rate_op = (m * D_op**2 * hbar / (2 * hbar**2 * rho * E_op)
           * (n_op + (n_op + 1) * (energy_x * kT > E_op)))
mu_inplane = mobility(rate_ac + rate_op)
mu_all = mobility(rate_ac + rate_op + momentum_rate(k_grid))

E_broad = Xi * np.sqrt(kT / (4 * kappa))
broad_weight = gammainc(3, E_broad / kT)
gamma_th = momentum_rate(k_th)

print(f"temperature: {T:.0f} K; kT: {kT/e*1e3:.2f} meV")
print(f"effective mass: {mass_ratio:.2f} m_e")
print(f"areal density: {rho:.2e} kg/m^2")
print(f"bending rigidity: {kappa/e:.1f} eV")
print(f"coupling Xi: {Xi/e:.2f} eV")
print(f"flexural constant b: {b:.3e} m^2/s")
print(f"electron wavevector at E=kT: {k_th*1e-9:.4f} 1/nm")
print(f"momentum rate at E=kT: {gamma_th:.3e} 1/s")
print(f"momentum relaxation time at E=kT: {1e12/gamma_th:.4f} ps")
print(f"golden-rule sum / momentum formula: {golden/gamma_th:.4f}")
for length, theta_c, total, cut, full in length_rows:
    print(f"L={length*1e6:.1f} um: cutoff angle {np.degrees(theta_c):.4f} deg")
    print(f"  total rate {total:.3e} 1/s; exact kinematics {full:.3e} 1/s")
    print(f"  momentum rate {cut:.3e} 1/s; total/uncut momentum {total/gamma_th:.2f}")
print(f"collision matrix out-rate/gamma_m, 200 angles: {out_rates[0]:.2f}")
print(f"collision matrix out-rate/gamma_m, 800 angles: {out_rates[1]:.2f}")
print(f"field-response rate/gamma_m, 800 angles: {response_rate:.4f}")
print("harmonic rates/gamma_m, n=1,2,3:", " ".join(f"{v:.4f}" for v in harmonics))
print(f"mean relaxation time: {mu_flex*m/e*1e12:.4f} ps")
print(f"flexural mobility, formula: {mu_flex*1e4:.1f} cm^2/Vs")
for temp, value in mu_full.items():
    print(f"flexural mobility, exact kinematics, {temp:.0f} K: {value*1e4:.1f} cm^2/Vs")
print(f"beta=2mb/hbar: {beta:.5f}")
print(f"largest phonon energy/E, quasi-elastic: {4*beta:.4f}")
print(f"largest phonon energy at E=kT: {hbar*b*4*k_th**2/e*1e3:.3f} meV")
print(f"broadening hbar*gamma_m at E=kT: {hbar*gamma_th/e*1e3:.3f} meV")
print(f"energy where hbar*gamma_m=E: {E_broad/e*1e3:.3f} meV")
print(f"mobility weight below that energy: {100*broad_weight:.2f} %")
print(f"tension: {tension:.3f} N/m; q0: {q_tension*1e-9:.4f} 1/nm")
reg_total, reg_mom = regulated(k_th, q_tension)
print(f"with tension, E=kT: total {reg_total:.3e}, momentum {reg_mom:.3e} 1/s")
print(f"mobility factor, tension: {mu_tension/mu_flex:.3f}")
print(f"Young modulus: {young:.0f} N/m; anharmonic q: {q_anh*1e-9:.4f} 1/nm")
print(f"mobility factor, one-loop stiffening: {mu_anh/mu_flex:.3f}")
print(f"sheet polarizability length: {r_pol*1e9:.1f} nm")
for density, deg, q_scr, scr in density_rows:
    print(f"n={density*1e-4:.1e} 1/cm^2: screening q {q_scr*1e-9:.3f} 1/nm")
    print(f"  mobility factors: degeneracy {deg:.3f}, screening {scr:.3f}")
print(f"in-plane acoustic: D={D_ac/e:.1f} eV, C={c_long:.0f} N/m")
print(f"optical: D={D_op/e/100:.1e} eV/cm, energy={E_op/e*1e3:.0f} meV")
print(f"mobility, in-plane phonons alone: {mu_inplane*1e4:.1f} cm^2/Vs")
print(f"mobility, in-plane plus flexural: {mu_all*1e4:.1f} cm^2/Vs")
print("checks complete")
```

Printed output:

```
temperature: 300 K; kT: 25.85 meV
effective mass: 0.50 m_e
areal density: 3.80e-06 kg/m^2
bending rigidity: 10.0 eV
coupling Xi: 0.30 eV
flexural constant b: 6.493e-07 m^2/s
electron wavevector at E=kT: 0.5825 1/nm
momentum rate at E=kT: 3.418e+12 1/s
momentum relaxation time at E=kT: 0.2925 ps
golden-rule sum / momentum formula: 0.9994
L=0.1 um: cutoff angle 6.1836 deg
  total rate 2.014e+13 1/s; exact kinematics 2.014e+13 1/s
  momentum rate 3.301e+12 1/s; total/uncut momentum 5.89
L=1.0 um: cutoff angle 0.6181 deg
  total rate 2.017e+14 1/s; exact kinematics 2.017e+14 1/s
  momentum rate 3.407e+12 1/s; total/uncut momentum 59.02
L=10.0 um: cutoff angle 0.0618 deg
  total rate 2.017e+15 1/s; exact kinematics 2.017e+15 1/s
  momentum rate 3.417e+12 1/s; total/uncut momentum 590.16
collision matrix out-rate/gamma_m, 200 angles: 33.33
collision matrix out-rate/gamma_m, 800 angles: 133.33
field-response rate/gamma_m, 800 angles: 0.9987
harmonic rates/gamma_m, n=1,2,3: 0.9987 1.9950 2.9887
mean relaxation time: 0.5851 ps
flexural mobility, formula: 2058.1 cm^2/Vs
flexural mobility, exact kinematics, 150 K: 2058.1 cm^2/Vs
flexural mobility, exact kinematics, 300 K: 2058.1 cm^2/Vs
beta=2mb/hbar: 0.00561
largest phonon energy/E, quasi-elastic: 0.0224
largest phonon energy at E=kT: 0.580 meV
broadening hbar*gamma_m at E=kT: 2.250 meV
energy where hbar*gamma_m=E: 7.627 meV
mobility weight below that energy: 0.34 %
tension: 0.010 N/m; q0: 0.0790 1/nm
with tension, E=kT: total 2.514e+13, momentum 3.187e+12 1/s
mobility factor, tension: 1.047
Young modulus: 110 N/m; anharmonic q: 0.1029 1/nm
mobility factor, one-loop stiffening: 1.063
sheet polarizability length: 4.0 nm
n=1.0e+11 1/cm^2: screening q 0.348 1/nm
  mobility factors: degeneracy 1.002, screening 1.266
n=1.0e+12 1/cm^2: screening q 3.343 1/nm
  mobility factors: degeneracy 1.023, screening 2.729
in-plane acoustic: D=3.0 eV, C=130 N/m
optical: D=4.0e+08 eV/cm, energy=40 meV
mobility, in-plane phonons alone: 644.7 cm^2/Vs
mobility, in-plane plus flexural: 392.5 cm^2/Vs
checks complete
```
